**Subband minima of a quantum well in a weak in-plane magnetic field**

For a field B along y and growth axis z, the minimum of subband n moves to k = −b⟨z⟩ and rises by C b²(⟨z²⟩ − ⟨z⟩²). Here b = eB/ħ, C = ħ²/(2mₓ), mₓ is the in-plane mass perpendicular to B, and the means are taken in the zero-field state. The program asserts this against minima located from diagonalized energies of a stepped well, with equal and unequal masses, and also compares the next-order corrections to position, energy and curvature with perturbation sums. Further assertions cover the hard-wall and parabolic wells, zero velocity at the minimum, the bounds on the lowest subband, the vertical transition energy and grid convergence. At 5 T the formula gives rises of 0.2071 and 0.8589 meV for the two lowest subbands, where diagonalization gives 0.2062 and 0.8565 meV. Their relative displacement, which does not depend on gauge, is −0.03545 nm⁻¹ from the formula and −0.03549 nm⁻¹ from diagonalization. The last part of the output sizes neglected effects with rough parameters; among the rises and relative displacements recomputed there, the largest changes are reductions of about 17 %, in the rise of subband 2 and in the relative displacement, from an energy-dependent mass.

## Verification by program

```python
"""Quantum well in a weak in-plane magnetic field B (along y, growth axis z).
Result under test: the minimum of subband n moves to k = -b*<z> and rises by
C*b^2*(<z^2> - <z>^2), where b = e*B/hbar, C = hbar^2/(2*m_x), and the means
are taken in the zero-field state. Corrections are of order B^3 and B^4.
Vector potential A = (B*z, 0, 0), electron charge -e. Units: nm, eV, tesla.
A 'system' is a tuple (z grid, potential, mass along z, in-plane mass m_x),
with masses in units of the free-electron mass. Level index 0 is subband 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2


def field_b(tesla):
    """e*B/hbar in nm^-2."""
    return sc.e * tesla / sc.hbar * 1e-18


def bands(system, k, b):
    """Diagonal and off-diagonal of the finite-difference Hamiltonian."""
    z, pot, mass_z, mass_x = system
    h = z[1] - z[0]
    cz = KIN / (mass_z * np.ones_like(z))
    cx = KIN / (mass_x * np.ones_like(z))
    half = np.concatenate(([cz[0]], (cz[1:] + cz[:-1]) / 2, [cz[-1]]))
    diag = (half[1:] + half[:-1]) / h**2 + pot + cx * (k + b * z)**2
    return diag, -half[1:-1] / h**2


def energy(system, n, k=0.0, b=0.0):
    d, o = bands(system, k, b)
    return eigh_tridiagonal(d, o, eigvals_only=True, select='i',
                            select_range=(n, n))[0]


def state(system, n, k=0.0, b=0.0):
    d, o = bands(system, k, b)
    return eigh_tridiagonal(d, o, select='i', select_range=(n, n))[1][:, 0]


def moments(system, n, k=0.0, b=0.0):
    """Mean position and position variance."""
    z = system[0]
    weight = state(system, n, k, b)**2
    weight = weight / weight.sum()
    mean = weight @ z
    return mean, weight @ (z - mean)**2


def find_minimum(system, n, b):
    """Minimum of E_n(k), located from energies alone."""
    k, d = -b * moments(system, n)[0], 0.002
    for _ in range(7):
        lo, mid, hi = (energy(system, n, k + s, b) for s in (-d, 0, d))
        k -= (hi - lo) / (2 * d) / ((hi - 2 * mid + lo) / d**2)
    return k, energy(system, n, k, b)


DEEP, STEP_WIDTH, STEP_HEIGHT, BARRIER = 8.0, 10.0, 0.10, 0.25
MASS, FIELD = 0.067, 5.0
END = DEEP + STEP_WIDTH


def stepped_well(h=0.1, mass_z=MASS, mass_x=MASS):
    count = int(round(68 / h))
    z = -25 + (np.arange(count) + 0.5) * h
    pot = np.where((z > 0) & (z < DEEP), 0.0,
                   np.where((z > DEEP) & (z < END), STEP_HEIGHT, BARRIER))
    return z, pot, mass_z, mass_x


# Parabolic well: closed-form energy in the field against the variance.
x = sp.symbols('x', real=True)
cz, cx, a, bs = sp.symbols('cz cx a b', positive=True)
stiff = a + cx * bs**2
psi = sp.exp(-sp.sqrt(stiff / cz) * x**2 / 2)
local = sp.simplify((-cz * sp.diff(psi, x, 2) + stiff * x**2 * psi) / psi)
closed = local.subs(x, 0)
assert sp.simplify(local - closed) == 0
density = sp.exp(-sp.sqrt(a / cz) * x**2)
variance = (sp.integrate(x**2 * density, (x, -sp.oo, sp.oo))
            / sp.integrate(density, (x, -sp.oo, sp.oo)))
assert sp.simplify(sp.diff(closed, bs, 2).subs(bs, 0) / 2 - cx * variance) == 0

# Hard-wall well: energy rise from diagonalization against analytic variance.
width = 12.0
box_z = np.linspace(0, width, 401)[1:-1]
box = (box_z, np.zeros_like(box_z), MASS, MASS)
b1 = field_b(1.0)
for n in range(3):
    rise = energy(box, n, -b1 * width / 2, b1) - energy(box, n)
    analytic = width**2 * (1 / 12 - 1 / (2 * np.pi**2 * (n + 1)**2))
    assert abs(rise / (KIN / MASS * b1**2 * analytic) - 1) < 2e-3

# Asymmetric well, equal and unequal masses: position, height and curvature
# of the minimum, including the next-order perturbation sums.
b2 = field_b(2.0)
for mass_z, mass_x in ((MASS, MASS), (0.10, 0.20)):
    system = stepped_well(mass_z=mass_z, mass_x=mass_x)
    c = KIN / mass_x
    levels, vectors = eigh_tridiagonal(*bands(system, 0, 0))
    for n in (0, 1):
        mean, var = moments(system, n)
        zeta = system[0] - mean
        others = np.arange(len(levels)) != n
        gap = (levels - levels[n])[others]
        first = (vectors.T @ (zeta * vectors[:, n]))[others]
        second = (vectors.T @ (zeta**2 * vectors[:, n]))[others]
        terms = [first**2 / gap, first * second / gap, second**2 / gap]
        kmin, emin = find_minimum(system, n, b2)
        d = 0.01
        curve = (energy(system, n, kmin + d, b2) - 2 * emin
                 + energy(system, n, kmin - d, b2)) / d**2
        rise = emin - energy(system, n)
        assert abs(kmin / (-b2 * mean) - 1) < 0.01
        assert abs(rise / (c * b2**2 * var) - 1) < 0.02
        measured = [(1 - curve / (2 * c)) / (4 * c * b2**2),
                    (kmin + b2 * mean) / (2 * c * b2**3),
                    -(rise - c * b2**2 * var) / (c**2 * b2**4)]
        for value, term in zip(measured, terms):
            # allowance: the next order in B^2, a few per cent at 2 T
            assert abs(value - term.sum()) < 0.04 * np.abs(term).sum()

# Worked example.
well = stepped_well()
fine = stepped_well(h=0.05)
C = KIN / MASS
b = field_b(FIELD)
E0 = [energy(well, n) for n in (0, 1, 2)]
mom = [moments(well, n) for n in (0, 1)]
mins = [find_minimum(well, n, b) for n in (0, 1)]
for n in (0, 1):
    assert abs(energy(fine, n) / E0[n] - 1) < 2e-3
    assert np.allclose(moments(fine, n), mom[n], rtol=5e-3)
    # zero velocity at the minimum: k = -b<z> in the field-dressed state
    assert abs(mins[n][0] + b * moments(well, n, mins[n][0], b)[0]) < 1e-6
assert E0[2] < BARRIER
rise_formula = [C * b**2 * m[1] for m in mom]
rise_diag = [mins[n][1] - E0[n] for n in (0, 1)]
assert 0 < rise_diag[0] < rise_formula[0]
separation = mom[1][0] - mom[0][0]
dk_formula, dk_diag = -b * separation, mins[1][0] - mins[0][0]
assert abs(dk_diag / dk_formula - 1) < 0.05


def transition_change(tesla):
    """Change of vertical transition energy at the minimum of subband 1."""
    bb = field_b(tesla)
    k1, e1 = find_minimum(well, 0, bb)
    numeric = energy(well, 1, k1, bb) - e1 - (E0[1] - E0[0])
    return numeric, C * bb**2 * (mom[1][1] - mom[0][1] + separation**2)


small = transition_change(1.0)
assert abs(small[0] / small[1] - 1) < 0.01
trans = transition_change(FIELD)

print(f"deep layer {DEEP:.0f} nm, step layer {STEP_WIDTH:.0f} nm")
print(f"step height {STEP_HEIGHT:.2f} eV, barrier {BARRIER:.2f} eV")
print(f"mass {MASS:.3f} m_e, field {FIELD:.1f} T")
print(f"C = hbar^2/(2m) = {C:.4f} eV nm^2")
print(f"b = eB/hbar = {b:.6f} nm^-2")
print(f"cyclotron energy = {2000 * C * b:.3f} meV")
print(f"subband 3 energy at B=0 = {1000 * E0[2]:.2f} meV")
for n in (0, 1):
    s = f"subband {n + 1}:"
    d = 0.01
    curve = (energy(well, n, mins[n][0] + d, b) - 2 * mins[n][1]
             + energy(well, n, mins[n][0] - d, b)) / d**2
    print(s, f"energy at B=0 = {1000 * E0[n]:.2f} meV")
    print(s, f"mean position = {mom[n][0]:.3f} nm")
    print(s, f"position variance = {mom[n][1]:.3f} nm^2")
    print(s, f"k_min, formula = {-b * mom[n][0]:.5f} nm^-1")
    print(s, f"k_min, diagonalization = {mins[n][0]:.5f} nm^-1")
    print(s, f"rise, formula = {1000 * rise_formula[n]:.4f} meV")
    print(s, f"rise, diagonalization = {1000 * rise_diag[n]:.4f} meV")
    print(s, f"curvature change in field = {100 * (curve / (2*C) - 1):.2f} %")
print(f"separation of mean positions = {separation:.3f} nm")
print(f"relative displacement, formula = {dk_formula:.5f} nm^-1")
print(f"relative displacement, diagonalization = {dk_diag:.5f} nm^-1")
print(f"transition energy at B=0 = {1000 * (E0[1] - E0[0]):.2f} meV")
print(f"transition change, formula = {1000 * trans[1]:.4f} meV")
print(f"transition change, diagonalization = {1000 * trans[0]:.4f} meV")

# Neglected effects, sized with rough typical parameters.
print("neglected effects (rough parameters):")


def report(label, systems):
    found = [find_minimum(systems[n], n, b) for n in (0, 1)]
    rises = [1000 * (found[n][1] - energy(systems[n], n)) for n in (0, 1)]
    print(f"{label}: rises {rises[0]:.4f}, {rises[1]:.4f} meV")
    print(f"{label}: displacement {found[1][0] - found[0][0]:.5f} nm^-1")


z, pot = well[:2]
layer_mass = np.where(pot == 0, MASS, np.where(pot == STEP_HEIGHT, 0.077, 0.09))
print("layer masses used = " +
      ", ".join(f"{m:.3f}" for m in np.unique(layer_mass)) + " m_e")
report("layer-dependent mass", [(z, pot, layer_mass, layer_mass)] * 2)

band_gap = 1.5
heavy = [MASS * (1 + 2 * E0[n] / band_gap) for n in (0, 1)]
print(f"nonparabolic masses (gap {band_gap} eV) = "
      f"{heavy[0]:.4f}, {heavy[1]:.4f} m_e")
report("nonparabolic mass", [(z, pot, m, m) for m in heavy])

sheet, permittivity = 5e10, 13.0                    # cm^-2, relative
internal = sc.e * sheet * 1e4 / (permittivity * sc.epsilon_0)   # V/m
bent = pot + internal * 1e-9 * np.clip(z, 0, END)
print(f"sheet density {sheet:.0e} cm^-2: field {internal * 1e-8:.4f} MV/cm")
report("unscreened uniform field", [(z, bent, MASS, MASS)] * 2)
fermi = 2 * np.pi * C * sheet * 1e-14
print(f"Fermi energy at that density = {1000 * fermi:.3f} meV")

g_factor, mobility, cold = 0.4, 1e5, 4.2
bohr = sc.physical_constants['Bohr magneton in eV/T'][0]
print(f"Zeeman splitting (|g| = {g_factor}) = "
      f"{1000 * g_factor * bohr * FIELD:.4f} meV")
cubic = 0.02                                        # Dresselhaus, eV nm^3
kz2 = (E0[0] - state(well, 0)**2 @ pot) / C
k_spin = cubic * kz2 / (2 * C)
print(f"spin-orbit displacement ({cubic} eV nm^3) = {k_spin:.5f} nm^-1")
print(f"spin-orbit energy = {1000 * C * k_spin**2:.5f} meV")
lifetime = MASS * sc.m_e * mobility * 1e-4 / sc.e
print(f"hbar/(transport time) at {mobility:.0e} cm2/Vs = "
      f"{1000 * sc.hbar / lifetime / sc.e:.3f} meV")
for temp in (cold, 300.0):
    print(f"thermal energy at {temp:.1f} K = {1000 * sc.k * temp / sc.e:.3f} meV")
decay = np.sqrt(C / (BARRIER - E0[1]))
print(f"subband 2 decay length in barrier = {decay:.3f} nm")
print(f"density factor across a 20 nm barrier = {np.exp(-40 / decay):.1e}")
print("done: every assertion held")
```

Running it gives:

```
deep layer 8 nm, step layer 10 nm
step height 0.10 eV, barrier 0.25 eV
mass 0.067 m_e, field 5.0 T
C = hbar^2/(2m) = 0.5687 eV nm^2
b = eB/hbar = 0.007596 nm^-2
cyclotron energy = 8.639 meV
subband 3 energy at B=0 = 161.91 meV
subband 1: energy at B=0 = 38.21 meV
subband 1: mean position = 4.691 nm
subband 1: position variance = 6.311 nm^2
subband 1: k_min, formula = -0.03564 nm^-1
subband 1: k_min, diagonalization = -0.03559 nm^-1
subband 1: rise, formula = 0.2071 meV
subband 1: rise, diagonalization = 0.2062 meV
subband 1: curvature change in field = -0.94 %
subband 2: energy at B=0 = 119.21 meV
subband 2: mean position = 9.358 nm
subband 2: position variance = 26.175 nm^2
subband 2: k_min, formula = -0.07109 nm^-1
subband 2: k_min, diagonalization = -0.07108 nm^-1
subband 2: rise, formula = 0.8589 meV
subband 2: rise, diagonalization = 0.8565 meV
subband 2: curvature change in field = -5.37 %
separation of mean positions = 4.667 nm
relative displacement, formula = -0.03545 nm^-1
relative displacement, diagonalization = -0.03549 nm^-1
transition energy at B=0 = 81.01 meV
transition change, formula = 1.3665 meV
transition change, diagonalization = 1.3284 meV
neglected effects (rough parameters):
layer masses used = 0.067, 0.077, 0.090 m_e
layer-dependent mass: rises 0.1882, 0.7656 meV
layer-dependent mass: displacement -0.03505 nm^-1
nonparabolic masses (gap 1.5 eV) = 0.0704, 0.0776 m_e
nonparabolic mass: rises 0.1901, 0.7076 meV
nonparabolic mass: displacement -0.02961 nm^-1
sheet density 5e+10 cm^-2: field 0.0070 MV/cm
unscreened uniform field: rises 0.2019, 0.8492 meV
unscreened uniform field: displacement -0.03183 nm^-1
Fermi energy at that density = 1.786 meV
Zeeman splitting (|g| = 0.4) = 0.1158 meV
spin-orbit displacement (0.02 eV nm^3) = 0.00075 nm^-1
spin-orbit energy = 0.00032 meV
hbar/(transport time) at 1e+05 cm2/Vs = 0.173 meV
thermal energy at 4.2 K = 0.362 meV
thermal energy at 300.0 K = 25.852 meV
subband 2 decay length in barrier = 2.085 nm
density factor across a 20 nm barrier = 4.7e-09
done: every assertion held
```
